# Why a Weak Magnetic Field Halves the Variance of Conductance Fluctuations

Take a GaAs channel 800 nm wide and 2400 nm long, with a mean free path of 153 nm, at 50 mK. In a field of 10 mT an electron turns through only $\omega_c\tau=0.012$ rad between collisions, so its classical motion hardly changes. Yet diffusive theory gives a sample-to-sample conductance variance of 0.526 times its zero-field value (0.525 in the fine-grid limit). Doubling the field could not remove much more, because the limit is one half. Why does so weak a field remove half of the variance, and why does it spare the rest?

## Two ways to pair paths

Let $G$ be the two-terminal conductance per spin in units of $e^2/h$. It is a sum of squared transmission amplitudes, and each amplitude is a sum over scattering paths. The vector potential is $\mathbf A=B\mathbf A_1$, where $\mathbf A_1$ belongs to unit field. When orbital bending is negligible, the field only adds a phase to path $p$:

$$a_p\to a_p e^{iBs_p},\qquad s_p=\frac{q}{\hbar}\int_p\mathbf A_1\cdot d\mathbf l ,$$

with $q=-e$ for an electron. Reversing the path reverses $d\mathbf l$, so $s_{\bar p}=-s_p$.

The covariance of $G(B_1)$ and $G(B_2)$ compares two copies of the same disorder. Most products of amplitudes have random phases and average to zero. A product survives if every scattering sequence in an amplitude also occurs in a complex-conjugated amplitude. Pairing within each copy gives only the product of the two means. A covariance needs partners exchanged between copies, along two interior segments $\alpha$ and $\beta$ that join the same two crossing regions.

If the copies follow the segments in the same direction, copy 1 contributes $e^{iB_1s_\alpha}$ and the conjugated amplitude of copy 2 contributes $e^{-iB_2s_\alpha}$. On $\beta$ the roles are exchanged. The total phase is

$$(B_1-B_2)(s_\alpha-s_\beta).$$

This is the diffuson pairing. If copy 2 runs the segments backwards, its $s$ changes sign, and the phase becomes

$$(B_1+B_2)(s_\alpha-s_\beta).$$

This is the Cooperon pairing. The difference $s_\alpha-s_\beta$ is proportional to the flux through the loop formed by the segments, so both phases are gauge invariant. Reversing one segment but not the other would require a further crossing, which costs a factor of order $1/g$, where $g$ is the mean of $G$.

At equal fields the diffuson phase is zero for every pair of segments: what one copy gains, the conjugated copy cancels. The Cooperon phase is $2B(s_\alpha-s_\beta)$. It varies from loop to loop and averages the contribution away.

The two contributions start out equal because of reciprocity. The amplitude from $\mathbf r'$ to $\mathbf r$ in field $B$ equals that from $\mathbf r$ to $\mathbf r'$ in field $-B$. Applied to all of copy 2, this turns each diffuson term into a Cooperon term with $B_2\to-B_2$. One even function $K$ therefore serves both, and to leading order in $1/g$

$$\operatorname{cov}(B_1,B_2)=K(B_1-B_2)+K(B_1+B_2).\tag{1}$$

Setting $B_1=B_2=B$ gives

$$\operatorname{var}G(B)=K(0)+K(2B).\tag{2}$$

At zero field this is $2K(0)$. Once $K(2B)$ has died it is $K(0)$.

A random function gives the same result without diagrams. Let $X(B)$ have zero mean and covariance $K(B_1-B_2)$, and write

$$\delta G(B)=\frac{X(B)+X(-B)}{\sqrt2}.$$

Multiplying out $\delta G(B_1)\,\delta G(B_2)$ gives four terms with prefactor $\tfrac12$: two equal $K(B_1-B_2)$ and two equal $K(B_1+B_2)$, which reproduces (1). At $B=0$ the two contributions are the same number, so $\delta G=\sqrt2X(0)$ and the variance is doubled. At large $B$ they are uncorrelated and the doubling is lost. The halving is thus the loss of an enhancement that time-reversal symmetry provided.

## The solvable model: a diffusive wire

To find the field scale, sum the repeated scattering along one segment. Let $b=B_1\mp B_2$ be the field seen by the diffuson or Cooperon. A straight step $\boldsymbol\rho$ with its phase acts as $\exp(\boldsymbol\rho\cdot\mathbf D)$, up to the sign convention for $b$, with $\mathbf D=\nabla-iqb\mathbf A_1/\hbar$. For isotropic steps $\langle\rho_i\rangle=0$ and $\langle\rho_i\rho_j\rangle=2D\tau\delta_{ij}$, where $D$ is the diffusion constant and $\tau$ the scattering time. To second order,

$$\langle e^{\boldsymbol\rho\cdot\mathbf D}\rangle\simeq1+\tfrac12\langle\rho_i\rho_j\rangle D_iD_j=1+D\tau\,\mathbf D^2 .$$

The summed ladder $C$ obeys "$C$ = source + one more step acting on $C$". The unit terms cancel, leaving

$$D\tau\,\Lambda_b C=\text{source},\qquad \Lambda_b=-\mathbf D^2 .$$

$C$ vanishes at the leads, where coherence is lost, and has zero normal derivative at the side edges.

The leading covariance contains two such ladders between the same crossings. In a uniform wire the mean density gradient is constant, and I take the crossings to have constant weight accordingly. Integrating over their positions gives $K(b)\propto\operatorname{Tr}\Lambda_b^{-2}$. The prefactor does not depend on $b$, so it cancels from

$$f(b)=\frac{K(b)}{K(0)},\qquad \frac{\operatorname{var}G(B)}{\operatorname{var}G(0)}=\frac{1+f(2B)}2.\tag{3}$$

Let the wire have length $L$ and width $W$, with $\mathbf A_1=(-y,0)$ and $-W/2<y<W/2$. If it is thin enough, the low modes are uniform across the width. With $\beta=eb/\hbar$, averaging the longitudinal part of $\Lambda_b$ gives

$$\langle(k\pm\beta y)^2\rangle=k^2\pm2\beta k\langle y\rangle+\beta^2\langle y^2\rangle=k^2+\frac{\beta^2W^2}{12},$$

because $\langle y\rangle=0$ and $\langle y^2\rangle=W^2/12$. The leads select $k=n\pi/L$, $n=1,2,\dots$ Hence

$$L^2\lambda_n=\pi^2n^2+\kappa^2,\qquad \kappa=\frac{ebLW}{\sqrt{12}\,\hbar}.$$

Since $\sum_n(\pi n)^{-4}=1/90$,

$$f=90\sum_{n=1}^{\infty}\frac1{(\pi^2n^2+\kappa^2)^2}.$$

To sum this, start from

$$S=\sum_{n=1}^{\infty}\frac1{\pi^2n^2+\kappa^2}=\frac{\coth\kappa}{2\kappa}-\frac1{2\kappa^2}.$$

Differentiating each term with respect to $\kappa^2$ shows that the required sum is $-dS/d(\kappa^2)=-(2\kappa)^{-1}dS/d\kappa$. With

$$\frac{dS}{d\kappa}=-\frac1{2\kappa\sinh^2\kappa}-\frac{\coth\kappa}{2\kappa^2}+\frac1{\kappa^3},$$

this becomes

$$f=90\left[\frac{\coth\kappa}{4\kappa^3}+\frac1{4\kappa^2\sinh^2\kappa}-\frac1{2\kappa^4}\right].\tag{4}$$

For small $\kappa$, expanding the sum and using $\sum_n(\pi n)^{-6}=1/945$ gives $f\simeq1-180\kappa^2/945=1-4\kappa^2/21$. For large $\kappa$, $f\simeq22.5/\kappa^3$. The halving is approached smoothly, with no threshold. In a test at $\kappa=3$, for a wire 15 times longer than wide, direct inversion of $\Lambda_b$ on a grid gave 0.315 and (4) gave 0.307.

## Reading the channel's numbers

One flux quantum $h/e$ passes through the whole channel at 2.154 mT. At $B=1$ mT the Cooperon sees $b=2$ mT, so

$$\frac{ebLW}{\hbar}=2\pi\,\frac{2}{2.154}=5.83,\qquad \kappa=\frac{5.83}{\sqrt{12}}=1.68 .$$

Equation (4) gives $f=0.625$ and a variance ratio of $(1+0.625)/2=0.81$. Inverting the full two-dimensional operator gives $f=0.717$ and a ratio of 0.86.

The two shares differ by a growing factor as the field rises: at 10 mT the thin-wire share is 0.004 and the full one 0.052. (The full values use a grid 16 sites wide; in the continuum limit this share is 0.050, and the others fall by up to 0.003.) Uniform transverse modes require both $W\ll L$ and $ebW^2/\hbar\ll\pi^2$. The first condition matters even in a weak field, because the term $2\beta ky$ mixes in modes that vary across the width: at 0.2 mT the full share has fallen by 0.015, the thin-wire share by 0.021. The quantity in the second condition is $5.83/3=1.9$ at 1 mT but 19 at 10 mT, where the modes reshape strongly. The thin-wire average forbids both effects. Restricting an operator to fewer modes can only raise its ordered eigenvalues, so it lowers $\operatorname{Tr}\Lambda_b^{-2}$. At zero field the omitted modes supply only about 3% of the trace, so dividing by $K(0)$ hardly offsets this. That is why (4) underestimates the surviving Cooperon here.

With the full operator, the Cooperon share falls to 10% at about 5.5 mT (55 gauss; 5.4 mT in the continuum limit), where the variance ratio is 0.55. This scale is small because the phase builds up over loops as large as the channel, whereas orbital bending builds up only over one mean free path.

## When the diffuson does decay

The diffuson escapes the field only when both copies see the same one, as in the variance. Compare instead two strong fields separated by $\Delta B$. The Cooperon term in (1) is small, but the diffuson term is $K(\Delta B)$. In this channel $f(4\text{ mT})=0.374$, so conductances at 10 and 14 mT have a correlation coefficient of roughly 0.4. The flux that kills the Cooperon at one field also makes the conductance pattern change from one field to another.

## A microscopic comparison

Equation (1) gives a relation that needs no knowledge of $K$. Since $\operatorname{cov}(0,2B)=2K(2B)$ and $\operatorname{var}G(0)=2K(0)$,

$$\operatorname{var}G(B)=\tfrac12\left[\operatorname{var}G(0)+\operatorname{cov}(0,2B)\right].\tag{5}$$

This was tested on 1000 disordered lattice wires, 16 by 40 sites, whose conductances were calculated from their Green functions. The field is measured by the phase per lattice cell. In units of $\operatorname{var}G(0)$, the covariance between 0 and 0.03 rad is 0.403. Equation (5) then predicts $(1+0.403)/2=0.70$ for the variance at 0.015 rad, and the measured value is 0.70. At 0.03 rad the prediction is 0.65 and the measured value 0.63; the difference is $-0.027\pm0.032$.

The full halving was not reached. At 0.06 rad the zero-field variance is $1.58\pm0.09$ times the variance in field, whereas the ladder operator predicts 1.91. The covariances also decay more slowly than predicted: between 0 and 0.06 rad, 0.307 remains instead of 0.101. These wires have a mean free path of about 8 sites, half their width, and a mean conductance of only 2.6. The ladder operator is also used outside its range here. Its second-order expansion requires $ebl^2/\hbar\ll1$, where $l$ is the mean free path, but a Cooperon field of 0.06 rad per cell already gives $0.06\times8^2=3.8$. Orbital bending is not negligible there either: a Born estimate gives $\omega_c\tau\approx0.24$ at 0.06 rad, twenty times the channel's value. Its predictions are therefore only a rough guide at these fields, and $1/g$ corrections may add to the difference. The mean conductance rises by $0.062\pm0.012$ between 0 and 0.06 rad, the sign expected when the Cooperon is suppressed. It is slightly higher at 0.03 rad, however, so it is not a clean measure of that suppression. The lattice results are therefore consistent with the decomposition (1). They do not exclude an additional field-independent term in the covariance, because (5) would still hold with one. The limiting factor of two rests on the leading-order argument.

## Real channels

The density of $6\times10^{11}$ cm⁻² is ordinary for a GaAs channel. The mobility of 12,000 cm²/Vs is low: clean heterostructures can exceed $10^6$ cm²/Vs, where the mean free path exceeds this width and the diffusive model fails. Here it is 0.19 of the width, and $1/g=0.20$. The lattice wires, with a ratio of one half and a smaller $g$, kept 0.63 of their variance where ladder theory gave 0.52. A real channel may likewise stay somewhat above the calculated 0.526. For its Cooperon, $ebl^2/\hbar$ is 0.07 at 1 mT but 0.7 at 10 mT, where the diffusive expansion is only marginal, so 0.526 should be read as "slightly above one half", not as a precise prediction.

Several other effects are neglected. The Zeeman energy at 10 mT is 0.009 of the diffusion gap $\pi^2\hbar D/L^2=29$ µeV; were it comparable to the gap, it would decorrelate the two spins and reduce the variance of their summed conductance. Thermal energy is 0.15 of the gap and affects both pairings alike at zero field, but it is not negligible: thermal averaging lowers $K(0)$ by roughly 14% and $K(2B)$ by less, which raises the ratio by about 0.016 at 1 mT and 0.004 at 10 mT. An assumed dephasing length of 5 µm lowers $K(0)$ by 4% but moves the ratio only from 0.526 to 0.527. With a rough spin-orbit strength, the spin-orbit length is 1.9 µm, shorter than the channel but longer than its width. For a splitting linear in momentum the width is what counts, because spin rotation along the wire can almost be gauged away: the zero-field variance changes by about 0.2% and the Cooperon share by about 0.001. Terms cubic in momentum, not estimated here, could change more. Spin-orbit coupling preserves time reversal at zero field, however, so the two pairings still begin equal and the limiting ratio remains one half. The numerical output below lists the remaining fields and covariances.

## Table of computed values

```
thin wire, kappa = 3.0: f grid 0.3152, closed form 0.3068
lattice wire: width 16, length 40 sites, energy -1.0, disorder width 1.8 (hopping units)
open channels 11, clean conductance 11.000000 e^2/h
samples 1000, mean free path about 8.0 sites
largest |G(B)-G(-B)| = 8.9e-15 e^2/h
phase/cell 0.000 rad: mean G 2.577 e^2/h, var G 0.1475 (e^2/h)^2
phase/cell 0.015 rad: mean G 2.657 e^2/h, var G 0.1035 (e^2/h)^2
phase/cell 0.030 rad: mean G 2.673 e^2/h, var G 0.0925 (e^2/h)^2
phase/cell 0.060 rad: mean G 2.639 e^2/h, var G 0.0933 (e^2/h)^2
rise of mean G, 0 to 0.06 rad: 0.062 +- 0.012 e^2/h
covariance / var G(0): phases, measured, error, ladder theory
  0.000 0.015  0.657  0.016  0.497
  0.000 0.030  0.403  0.021  0.218
  0.000 0.060  0.307  0.024  0.101
  0.015 0.015  0.702  0.027  0.609
  0.015 0.030  0.458  0.023  0.317
  0.015 0.060  0.296  0.022  0.109
  0.030 0.030  0.627  0.032  0.551
  0.030 0.060  0.334  0.023  0.142
  0.060 0.060  0.633  0.035  0.524
sum-rule residual / var G(0) at 0.015 rad: 0.000 +- 0.026
sum-rule residual / var G(0) at 0.030 rad: -0.027 +- 0.032
var G(0)/var G(0.06 rad) = 1.58 +- 0.09, ladder theory 1.91
device: density 6.0e+11 cm^-2, mobility 12000 cm2/Vs
width 800 nm, length 2400 nm, temperature 50 mK
mass 0.067 m_e, |g-factor| 0.44
mean free path 153 nm, D 257 cm2/s
Fermi energy 21.4 meV, G per spin 4.96 e^2/h
diffusion gap pi^2 hbar D/L^2 = 29.0 ueV
field of one h/e through the channel 2.15 mT
B (mT), Cooperon share f(2B), thin-wire f, var G(B)/var G(0)
    0.2  0.985  0.979  0.993
    0.5  0.913  0.878  0.956
    1.0  0.717  0.625  0.859
    2.0  0.374  0.250  0.687
    5.0  0.112  0.029  0.556
   10.0  0.052  0.004  0.526
Cooperon share 10% at B = 5.51 mT = 55.1 gauss
finer grid, share at 10 mT: 0.0510
neglected, at 10 mT: omega_c tau 0.012, Zeeman/gap 0.0088
neglected: kT/gap 0.149, 1/g 0.20, mfp/width 0.19
dephasing length 5.0 um: K(0) times 0.959, var ratio 0.527
spin-orbit strength 0.30 meV nm: spin-orbit length 1.90 um
```
